**Zener damping peak of the n = 2 mode of a silicon ring**

The program tests the thickness h* = [π²χR² √(12ρ/(7.2E))]^(1/3) at which the n = 2 in-plane flexural mode of a thin ring satisfies ωτ = 1. Here R is the mean radius, E Young's modulus, ρ the density, χ the thermal diffusivity, ω the angular frequency and τ = h²/(π²χ) the thermal relaxation time across the radial thickness h. It asserts that the thin-ring frequency agrees with a two-dimensional plane-stress annulus, with an error that falls as h², and that the sum over thermal modes agrees with a finite-difference solution of the heat equation. It also asserts that the thickness of largest loss in the two-dimensional thermoelastic model lies within 0.5% of h* and scales as R^(2/3). For R = 3 mm and rough silicon data at 300 K, the formula gives 106.07 µm and the two-dimensional model 106.19 µm. The mode then lies at 12.4 kHz with a thermoelastic Q of about 9600. The output also sizes the effects of crystal orientation, axial height and temperature; of these, temperature moves the thickness most. The program varies only the conductivity, as T^(-1.3), and keeps the specific heat fixed, which gives about 115 µm at 250 K and 99 µm at 350 K. Silicon's specific heat rises with temperature, and including this widens the shift, to about 118 µm and 97 µm.

## Verification by program

```python
# RESULT UNDER TEST: a thin ring of mean radius R has its n=2 in-plane
# flexural mode at the Zener thermoelastic peak (omega*tau = 1) when
#   h = [pi^2 chi R^2 sqrt(12 rho/(7.2 E))]^(1/3),
# about 106 micrometres for a silicon ring with R = 3 mm.
# h: radial thickness, E: Young's modulus, rho: density, chi: thermal
# diffusivity, tau = h^2/(pi^2 chi), omega: angular frequency.
# Delta = E alpha^2 T/(rho c): relaxation strength; 1/Q: loss.
# All quantities are in SI units unless a printed label says otherwise.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh, solve_banded
from scipy.optimize import minimize_scalar

# Rough values for silicon near room temperature
E, rho, nu = 170e9, 2330.0, 0.26
k_th, c_heat, alpha, T0 = 145.0, 700.0, 2.6e-6, 300.0
R, height = 3e-3, 100e-6
chi = k_th / (rho * c_heat)
Delta = E * alpha**2 * T0 / (rho * c_heat)


def ring_omega(h, radius, n):
    """Inextensional thin-ring formula."""
    factor = n**2 * (n**2 - 1)**2 / (n**2 + 1)
    return np.sqrt(E * h**2 * factor / (12 * rho * radius**4))


def peak_thickness(radius, modulus=E, diffusivity=chi):
    """Derived thickness for omega*tau = 1 in the n=2 mode."""
    return (np.pi**2 * diffusivity * radius**2
            * np.sqrt(12 * rho / (7.2 * modulus)))**(1 / 3)


def annulus(h, radius, n, modes=6):
    """Plane-stress annulus and its 2-D heat flow: omega and 1/Q."""
    x, wx = leg.leggauss(20)
    r = radius + h * x / 2
    weight = (wx * h / 2 * r)[:, None]
    P = leg.legvander(x, modes - 1)
    dP = np.array([leg.legval(x, leg.legder(row))
                   for row in np.eye(modes)]).T * 2 / h
    Pr, zero = P / r[:, None], np.zeros_like(P)
    radial = np.hstack([dP, zero])
    hoop = np.hstack([Pr, n * Pr])
    shear = np.hstack([-n * Pr, dP - Pr])
    plane = E / (1 - nu**2)
    K = plane * (radial.T @ (weight * (radial + nu * hoop))
                 + hoop.T @ (weight * (hoop + nu * radial)))
    K += E / (2 * (1 + nu)) * shear.T @ (weight * shear)
    K = (K + K.T) / 2
    gram = P.T @ (weight * P)
    M = rho * np.kron(np.eye(2), gram)
    lam, vec = eigh(K, M, subset_by_index=[0, 0])
    omega, q = np.sqrt(lam[0]), vec[:, 0]
    # Stress trace drives the temperature; edges are insulated
    trace = E / (1 - nu) * ((radial + hoop) @ q)
    load = P.T @ (weight[:, 0] * trace)
    conduction = k_th * (dP.T @ (weight * dP)
                         + n**2 * Pr.T @ (weight * Pr))
    temp = np.linalg.solve(1j * omega * rho * c_heat * gram + conduction,
                           -1j * omega * T0 * alpha * load)
    loss = alpha * abs((temp @ load).imag) / (q @ K @ q)
    return omega, loss


def annulus_peak(radius, guess):
    """Thickness of largest 2-D loss, searched over a wide range."""
    res = minimize_scalar(
        lambda s: -annulus(guess * np.exp(s), radius, 2)[1] / Delta,
        bounds=(-0.5, 0.6), method="bounded", options={"xatol": 1e-6})
    return guess * np.exp(res.x)


def loss_fd(omega_tau, cells=2000):
    """Loss/Delta from finite differences across the thickness."""
    big_omega = np.pi**2 * omega_tau
    d = 1 / cells
    x = (np.arange(cells) + 0.5) * d - 0.5
    band = np.zeros((3, cells), complex)
    band[0, 1:] = band[2, :-1] = 1 / d**2
    band[1] = -2 / d**2 - 1j * big_omega
    band[1, 0] += 1 / d**2
    band[1, -1] += 1 / d**2
    temp = solve_banded((1, 1), band, 1j * big_omega * x)
    return abs((temp @ x).imag) / (x @ x)


def loss_series(omega_tau):
    """Loss/Delta from the derived sum over odd thermal modes."""
    j = np.arange(1, 400, 2)
    y = omega_tau / j**2
    return np.sum(96 / (np.pi * j)**4 * y / (1 + y**2))


# Thin-ring frequency against the two-dimensional annulus
h_star = peak_thickness(R)
omega_star = ring_omega(h_star, R, 2)
tau_star = h_star**2 / (np.pi**2 * chi)
assert abs(omega_star * tau_star - 1) < 1e-10
for n in (2, 3, 4):
    mismatch = annulus(h_star, R, n)[0] / ring_omega(h_star, R, n) - 1
    assert abs(mismatch) < 0.5 * n**2 * (h_star / R)**2
omega_2d, loss_2d = annulus(h_star, R, 2)
err_full = omega_2d / omega_star - 1
h_half = h_star / 2
err_half = annulus(h_half, R, 2)[0] / ring_omega(h_half, R, 2) - 1
assert 3.5 < err_full / err_half < 4.5

# Thermal mode sum against finite differences, and position of its peak
for wt in (0.1, 1.0, 8.0):
    assert abs(loss_fd(wt) / loss_series(wt) - 1) < 1e-4
res = minimize_scalar(lambda s: -loss_fd(np.exp(s)), bounds=(-2, 2),
                      method="bounded", options={"xatol": 1e-6})
wt_peak, loss_peak = np.exp(res.x), -res.fun
assert abs(wt_peak - 1) < 0.01
zener_peak = 0.5
assert abs(loss_peak / zener_peak - 1) < 0.02

# Final result: maximize the loss of the full two-dimensional model
h_2d = annulus_peak(R, 100e-6)
h_2d_big = annulus_peak(2 * R, 160e-6)
exponent = np.log(h_2d_big / h_2d) / np.log(2)
assert abs(h_2d / h_star - 1) < 5e-3
assert abs(exponent - 2 / 3) < 5e-3
assert abs(loss_2d / (Delta * loss_fd(1.0)) - 1) < 0.01
assert abs(h_star * 1e6 - 106) < 0.5

# Crystal anisotropy from rough cubic stiffnesses of silicon
c11, c12, c44 = 166e9, 64e9, 80e9
stiff = np.diag([c11 - c12] * 3 + [c44] * 3)
stiff[:3, :3] += c12
comp = np.linalg.inv(stiff)
s11, s12, s44 = comp[0, 0], comp[0, 1], comp[3, 3]
aniso = s11 - s12 - s44 / 2


def compliance(a, b, c, d):
    """Cubic compliance tensor contracted with four directions."""
    return (s12 * (a @ b) * (c @ d)
            + s44 / 4 * ((a @ c) * (b @ d) + (a @ d) * (b @ c))
            + aniso * np.sum(a * b * c * d))


e1 = np.array([1, -1, 0]) / np.sqrt(2)
e2 = np.array([1, 1, -2]) / np.sqrt(6)
normal = np.ones(3) / np.sqrt(3)
E111 = []
for angle in np.linspace(0, np.pi, 13):
    t = np.cos(angle) * e1 + np.sin(angle) * e2
    E111.append(1 / compliance(t, t, t, t))
assert np.ptp(E111) / np.mean(E111) < 1e-10
assert abs(np.mean(E111) / E - 1) < 0.01
nu111 = -compliance(e1, e1, e2, e2) * E111[0]
assert abs(nu111 - nu) < 0.01
# Stiffening if the shear that accompanies bending were blocked
coupling = 2 * compliance(e2, e2, e2, normal)
shear_comp = 4 * compliance(e2, normal, e2, normal)
stretch = compliance(e2, e2, e2, e2)
stiffening = 1 / (1 - coupling**2 / (stretch * shear_comp))

# Ring in a (100) wafer: Ritz solution with harmonics 2, 6, 10, 14
phi = np.arange(720) * 2 * np.pi / 720
E100 = np.array([1 / compliance(*([np.array([np.cos(a), np.sin(a), 0])]
                                  * 4)) for a in phi])
orders = np.array([2, 6, 10, 14])


def effective_modulus(modulus, wave):
    """Uniform modulus giving the same lowest flexural frequency."""
    curv = (1 - orders**2) * wave(np.outer(phi, orders))
    K = 2 * np.mean(modulus[:, None, None]
                    * curv[:, :, None] * curv[:, None, :], axis=0)
    return eigh(K, np.diag(1 + 1 / orders**2))[0][0] / 7.2


assert abs(effective_modulus(np.full(720, E), np.cos) / E - 1) < 1e-10
E_cos = effective_modulus(E100, np.cos)
E_sin = effective_modulus(E100, np.sin)

um = 1e6
print(f"mean radius: {R*1e3:.1f} mm; axial height: {height*um:.0f} um")
print(f"Young's modulus: {E/1e9:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"density: {rho:.0f} kg/m^3; temperature: {T0:.0f} K")
print(f"thermal conductivity: {k_th:.0f} W/(m K)")
print(f"specific heat: {c_heat:.0f} J/(kg K)")
print(f"thermal expansion: {alpha*1e6:.1f} ppm/K")
print(f"thermal diffusivity: {chi:.3e} m^2/s")
print(f"sqrt(E/rho): {np.sqrt(E/rho):.0f} m/s")
print(f"h cubed at the peak: {h_star**3:.4e} m^3")
print(f"peak thickness, formula: {h_star*um:.2f} um")
print(f"h/R: {h_star/R:.4f}")
print(f"angular frequency: {omega_star:.4e} rad/s")
print(f"frequency: {omega_star/(2*np.pi)/1e3:.2f} kHz")
print(f"relaxation time: {tau_star*um:.2f} us")
print(f"relaxation strength Delta: {Delta:.3e}")
print(f"Q at peak, Zener single mode: {2/Delta:.0f}")
print(f"Q at h*, full mode sum: {1/(Delta*loss_series(1)):.0f}")
print(f"weight of first thermal mode: {96/np.pi**4:.4f}")
print(f"omega*tau at maximum of full sum: {wt_peak:.4f}")
print(f"largest loss/Delta of full sum: {loss_peak:.4f}")
for ratio in (0.5, 2.0):
    q_value = 1 / (Delta * loss_series(ratio**3))
    print(f"thickness {ratio*h_star*um:.1f} um: omega*tau "
          f"{ratio**3:.3f}, Q {q_value:.0f}")
print(f"2-D annulus frequency minus formula: {100*err_full:.3f} %")
print(f"same at half the thickness: {100*err_half:.4f} %")
print(f"2-D annulus Q at h*: {1/loss_2d:.0f}")
print(f"2-D annulus peak thickness: {h_2d*um:.2f} um")
print(f"2-D peak thickness at twice the radius: {h_2d_big*um:.2f} um")
print(f"2-D exponent of radius: {exponent:.4f}")
around = (2 * h_star / (np.pi * R))**2
print(f"conduction around ring / across it: {around:.2e}")
print(f"cubic c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, "
      f"{c44/1e9:.0f} GPa")
print(f"(111) in-plane modulus: {np.mean(E111)/1e9:.1f} GPa")
print(f"(111) in-plane Poisson ratio: {nu111:.3f}")
print(f"(100) modulus range: {E100.min()/1e9:.1f} to "
      f"{E100.max()/1e9:.1f} GPa")
print(f"(100) effective moduli of n=2 pair: {E_cos/1e9:.1f}, "
      f"{E_sin/1e9:.1f} GPa")
print(f"(100) peak thicknesses of pair: {peak_thickness(R,E_cos)*um:.1f}"
      f", {peak_thickness(R,E_sin)*um:.1f} um")
print(f"(111) stiffening, coupled shear blocked: "
      f"{100*(stiffening-1):.1f} %")
print(f"peak thickness with that stiffening: "
      f"{peak_thickness(R,E*stiffening)*um:.1f} um")
print(f"height^2/(R h): {height**2/(R*h_star):.3f}")
print(f"peak thickness, tall-ring limit: "
      f"{peak_thickness(R,E/(1-nu**2))*um:.1f} um")
for temperature in (250.0, 350.0):
    chi_T = chi * (temperature / T0)**(-1.3)
    print(f"peak thickness at {temperature:.0f} K, k ~ T^-1.3: "
          f"{peak_thickness(R,E,chi_T)*um:.1f} um")
print("done: every assertion held")
```

Output:

```
mean radius: 3.0 mm; axial height: 100 um
Young's modulus: 170 GPa; Poisson ratio: 0.26
density: 2330 kg/m^3; temperature: 300 K
thermal conductivity: 145 W/(m K)
specific heat: 700 J/(kg K)
thermal expansion: 2.6 ppm/K
thermal diffusivity: 8.890e-05 m^2/s
sqrt(E/rho): 8542 m/s
h cubed at the peak: 1.1935e-12 m^3
peak thickness, formula: 106.07 um
h/R: 0.0354
angular frequency: 7.7981e+04 rad/s
frequency: 12.41 kHz
relaxation time: 12.82 us
relaxation strength Delta: 2.114e-04
Q at peak, Zener single mode: 9462
Q at h*, full mode sum: 9573
weight of first thermal mode: 0.9855
omega*tau at maximum of full sum: 1.0028
largest loss/Delta of full sum: 0.4942
thickness 53.0 um: omega*tau 0.125, Q 38945
thickness 212.1 um: omega*tau 8.000, Q 36993
2-D annulus frequency minus formula: -0.058 %
same at half the thickness: -0.0146 %
2-D annulus Q at h*: 9582
2-D annulus peak thickness: 106.19 um
2-D peak thickness at twice the radius: 168.56 um
2-D exponent of radius: 0.6666
conduction around ring / across it: 5.07e-04
cubic c11, c12, c44: 166, 64, 80 GPa
(111) in-plane modulus: 169.7 GPa
(111) in-plane Poisson ratio: 0.262
(100) modulus range: 130.4 to 169.7 GPa
(100) effective moduli of n=2 pair: 138.4, 157.8 GPa
(100) peak thicknesses of pair: 109.8, 107.4 um
(111) stiffening, coupled shear blocked: 2.8 %
peak thickness with that stiffening: 105.6 um
height^2/(R h): 0.031
peak thickness, tall-ring limit: 104.8 um
peak thickness at 250 K, k ~ T^-1.3: 114.8 um
peak thickness at 350 K, k ~ T^-1.3: 99.2 um
done: every assertion held
```
